**Step-edge barrier from lost next-nearest neighbours on a cubic solid-on-solid surface**

The program tests the hop barrier E = E_S + n_i E_N + E_B max(m_i − m_f, 0), where n counts lateral nearest neighbours, m counts next-nearest neighbours in the adjacent layers, and i and f are the initial and final sites. It asserts that at a straight step the hop toward the upper-edge site costs E_S + E_B, while the hop from there over the edge costs E_S. On random surfaces it asserts detailed balance against bond energies counted in a three-dimensional occupancy array, and it shows that counting without lifting the atom breaks this balance. Closed forms for the descent probability and the Ehrlich-Schwoebel length 2a(w − 1), with lattice spacing a and w = exp(E_B/k_BT), are compared with master equations for three terrace widths and three temperatures. Kinetic Monte Carlo hop shares, descent fraction and residence time are required to agree with theory within five standard errors. For the example at 870 K the output gives barriers of 1.65 eV toward the edge and 1.50 eV over it, an Ehrlich-Schwoebel length of 5.1 nm and a descent fraction of 0.293. The simulated residence time, 2.33 ms, lies 8% above the master-equation value of 2.16 ms. The output also sizes kinks, capture only at kinks, adatom landings on sites occupied by other deposited adatoms, desorption and an uncertainty of 0.02 eV in E_B. Adatoms already bond as lateral neighbours, and such contacts are about three times as frequent as these landings, roughly 0.26 per deposited adatom.

## Check in Python

```python
# Result under test: on a cubic solid-on-solid surface with hop barrier
#   E = E_S + n_i*E_N + E_B*max(m_i - m_f, 0)
# a straight step hinders the hop TOWARD the upper-edge site (E_S + E_B),
# while the hop from that site OVER the edge costs only E_S.
# n: lateral nearest neighbours; m: next-nearest neighbours in the layers
# just below and just above; i, f: before and after the hop, both counted
# with the hopping atom lifted off. Energies in eV, lengths in nm.
# L: free sites on a terrace; site L is the upper-edge site.
# w = exp(E_B/kT). Rates inside the solvers are in units of the flat hop rate.
import math
import random
from collections import Counter
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge

E_S, E_N, E_B = 1.50, 0.25, 0.15
ATTEMPT = 1.0e13          # 1/s
TEMPERATURE = 870.0       # K
SPACING = 0.40            # nm
FLUX = 0.1                # monolayers per second
E_DESORB = 2.5            # eV, rough
L = 15
KB = k_boltzmann / e_charge
KT = KB * TEMPERATURE
LOW, MID, HIGH = 5, 6, 7  # column heights of three successive terraces
DIRECTIONS = ((1, 0), (-1, 0), (0, 1), (0, -1))


def hinder_toward(eb):
    """Rule under study: penalty for lost next-nearest neighbours."""
    return lambda n, mi, mf, dz: E_S + n * E_N + eb * max(mi - mf, 0)


def hinder_over(eb):
    """Comparison rule: penalty for every hop that changes the layer."""
    return lambda n, mi, mf, dz: E_S + n * E_N + eb * (dz != 0)


RULE = hinder_toward(E_B)


def neighbour_counts(h, x, y):
    """n and m of an atom that would sit on top of column (x, y)."""
    nx, ny = len(h), len(h[0])
    z = h[x][y] + 1
    n = m = 0
    for dx, dy in DIRECTIONS:
        g = h[(x + dx) % nx][(y + dy) % ny]
        if g >= z - 1:
            m += 1
            if g >= z:
                n += 1
                if g > z:
                    m += 1
    return n, m


def hop_barriers(h, x, y, rule=RULE, lift=True):
    """Barriers of the four hops of the top atom of column (x, y).
    lift=False leaves the atom in place while the final site is counted."""
    nx, ny = len(h), len(h[0])
    h[x][y] -= 1
    n_i, m_i = neighbour_counts(h, x, y)
    z_i = h[x][y]
    if not lift:
        h[x][y] += 1
    moves = []
    for dx, dy in DIRECTIONS:
        u, v = (x + dx) % nx, (y + dy) % ny
        m_f = neighbour_counts(h, u, v)[1]
        moves.append((u, v, rule(n_i, m_i, m_f, h[u][v] - z_i)))
    if lift:
        h[x][y] += 1
    return moves


def staircase(width, shift):
    """Three terraces descending along x; shift[y] displaces the steps."""
    w_cols = width + 1
    return [[HIGH if x < w_cols + s else MID if x < 2 * w_cols + s else LOW
             for s in shift] for x in range(3 * w_cols)]


def adatom_barrier(h, src, dst, lift=True):
    """Put an adatom on src and return its barrier for the hop to dst."""
    h[src[0]][src[1]] += 1
    moves = hop_barriers(h, src[0], src[1], lift=lift)
    h[src[0]][src[1]] -= 1
    return next(b for u, v, b in moves if (u, v) == dst)


def bond_energy(h):
    """Energy from explicit bonds in a three-dimensional occupancy array."""
    heights = np.array(h)
    occ = (np.arange(heights.max() + 2) < heights[:, :, None]).astype(int)
    lateral = diagonal = 0
    for axis in (0, 1):
        lateral += int((occ * np.roll(occ, 1, axis)).sum())
        for s in (1, -1):
            shifted = np.roll(occ, s, axis)
            diagonal += int((occ[:, :, :-1] * shifted[:, :, 1:]).sum())
    return -E_N * lateral - E_B * diagonal


def wall_energy(h):
    """Closed form of the surface energy in height differences."""
    heights = np.array(h)
    total = 0.0
    for axis in (0, 1):
        d = np.abs(heights - np.roll(heights, 1, axis))
        total += (E_N * d / 2 + E_B * np.maximum(d - 1, 0)).sum()
    return total


def solve_capture(h, rule, kt, bonds=1):
    """Master equation of one adatom, captured at sites with n >= bonds.
    Returns descent probability per site, its mean and the mean time for
    uniform landing on middle-terrace sites with n = 0."""
    nx, ny = len(h), len(h[0])
    free = {}
    for x in range(2, nx - 2):
        for y in range(ny):
            if neighbour_counts(h, x, y)[0] < bonds:
                free[x, y] = len(free)
    a = np.zeros((len(free), len(free)))
    rhs = np.zeros((len(free), 2))
    rhs[:, 1] = 1.0
    for (x, y), i in free.items():
        h[x][y] += 1
        for u, v, barrier in hop_barriers(h, x, y, rule):
            rate = math.exp(-(barrier - E_S) / kt)
            a[i, i] += rate
            if (u, v) in free:
                a[i, free[u, v]] -= rate
            elif h[u][v] == LOW:
                rhs[i, 0] += rate
        h[x][y] -= 1
    sol = np.linalg.solve(a, rhs)
    landing = [i for (x, y), i in free.items()
               if h[x][y] == MID and neighbour_counts(h, x, y)[0] == 0]
    down = {site: sol[i, 0] for site, i in free.items()}
    return down, sol[landing, 0].mean(), sol[landing, 1].mean()


# ---- detailed balance and surface energy on random surfaces
rng = random.Random(12345)
worst_unlifted = 0.0
for trial in range(400):
    h = [[rng.randint(4, 7) for _ in range(6)] for _ in range(6)]
    x, y = rng.randrange(6), rng.randrange(6)
    pick = rng.randrange(4)
    u, v, forward = hop_barriers(h, x, y)[pick]
    forward_bad = hop_barriers(h, x, y, lift=False)[pick][2]
    e_bond, e_wall = bond_energy(h), wall_energy(h)
    h[x][y] -= 1
    h[u][v] += 1
    back = next(b for p, q, b in hop_barriers(h, u, v) if (p, q) == (x, y))
    back_bad = next(b for p, q, b in hop_barriers(h, u, v, lift=False)
                    if (p, q) == (x, y))
    change = bond_energy(h) - e_bond
    assert abs(forward - back - change) < 1e-9
    assert abs(wall_energy(h) - e_wall - change) < 1e-9
    worst_unlifted = max(worst_unlifted, abs(forward_bad - back_bad - change))
assert worst_unlifted > 0.5 * E_B   # counting without lifting is a real error

# ---- barriers and energies at a straight step
W = L + 1
edge, inner, base = (2 * W - 1, 2), (2 * W - 2, 2), (2 * W, 2)
step = staircase(L, [0] * 6)
b_flat = adatom_barrier(step, (W + 5, 2), (W + 6, 2))
b_toward = adatom_barrier(step, inner, edge)
b_back = adatom_barrier(step, edge, inner)
b_along = adatom_barrier(step, edge, (edge[0], 3))
b_over = adatom_barrier(step, edge, base)
b_up = adatom_barrier(step, base, edge)
b_up_unlifted = adatom_barrier(step, base, edge, lift=False)
for got, expected in ((b_flat, E_S), (b_toward, E_S + E_B), (b_back, E_S),
                      (b_along, E_S), (b_over, E_S), (b_up, E_S + E_N + E_B)):
    assert abs(got - expected) < 1e-9
assert abs(b_up - b_up_unlifted - E_B) < 1e-9
m_inner = neighbour_counts(step, *inner)[1]
m_edge = neighbour_counts(step, *edge)[1]
m_base = neighbour_counts(step, *base)[1]


def energy_with_adatom(site):
    step[site[0]][site[1]] += 1
    value = bond_energy(step)
    step[site[0]][site[1]] -= 1
    return value


e_ref = energy_with_adatom((W + 5, 2))
e_edge = energy_with_adatom(edge) - e_ref
e_base = energy_with_adatom(base) - e_ref
saddle_toward, saddle_over = b_toward, e_edge + b_over
assert abs(e_edge - E_B) < 1e-9 and abs(e_base + E_N) < 1e-9
assert abs(saddle_toward - saddle_over) < 1e-9
assert abs(e_base + b_up - saddle_over) < 1e-9

# ---- where the statement fails or changes: finger below, corner above
finger = staircase(L, [0] * 6)
finger[2 * W][1] -= 1
finger[2 * W][3] -= 1
b_over_finger = adatom_barrier(finger, edge, base)
assert abs(b_over_finger - E_S - E_B) < 1e-9
kinked = staircase(L, [0, 0, 0, 1, 1, 1])
b_corner = adatom_barrier(kinked, (2 * W - 1, 3), (2 * W, 3))
assert abs(b_corner - E_S - 2 * E_B) < 1e-9

# ---- descent probabilities: master equation against closed forms
for width in (4, 9, 15):
    surface = staircase(width, [0] * 6)
    first = width + 1
    for temp in (770.0, 870.0, 970.0):
        kt = KB * temp
        w = math.exp(E_B / kt)
        total = width - 1 + 2 * w
        p_t, mean_t, _ = solve_capture(surface, RULE, kt)
        p_o, mean_o, _ = solve_capture(surface, hinder_over(E_B), kt)
        same = kt * math.log(2 * w - 1)
        p_s, _, _ = solve_capture(surface, hinder_over(same), kt)
        for j in range(1, width + 1):
            formula = j / total if j < width else (width - 1 + w) / total
            assert abs(p_t[first + j, 0] - formula) < 1e-9
            assert abs(p_o[first + j, 0] - j / (width + w)) < 1e-9
            if j < width:
                assert abs(p_s[first + j, 0] - p_t[first + j, 0]) < 1e-9
        assert abs(p_s[first + width, 0] - p_t[first + width, 0]) > 1e-3
        mean_formula = (width * (width - 1) / 2 + width - 1 + w) / (width * total)
        assert abs(mean_t - mean_formula) < 1e-9
        assert abs(1 / p_t[first + 1, 0] - (width + 1) - 2 * (w - 1)) < 1e-7
        assert abs(1 / p_o[first + 1, 0] - (width + 1) - (w - 1)) < 1e-7

# ---- the example
w = math.exp(E_B / KT)
hop_rate = ATTEMPT * math.exp(-E_S / KT)
p_toward, down_toward, time_units = solve_capture(step, RULE, KT)
p_over, down_over, _ = solve_capture(step, hinder_over(E_B), KT)
_, down_none, _ = solve_capture(step, hinder_toward(0.0), KT)
length_toward = SPACING * (1 / p_toward[W + 1, 0] - (L + 1))
length_over = SPACING * (1 / p_over[W + 1, 0] - (L + 1))
equivalent = KT * math.log(2 * w - 1)
residence = time_units / hop_rate

# ---- kinetic Monte Carlo that calls the rule at every hop
tally = Counter()
times, descents, walks = [], 0, 1200
for _ in range(walks):
    x, y, clock = rng.randrange(W + 1, 2 * W), rng.randrange(6), 0.0
    step[x][y] += 1
    while W < x < 2 * W:
        moves = hop_barriers(step, x, y)
        rates = [math.exp(-(b - E_S) / KT) for _, _, b in moves]
        clock += rng.expovariate(sum(rates))
        u, v, _ = rng.choices(moves, weights=rates)[0]
        tally[x, u - x] += 1
        step[x][y] -= 1
        step[u][v] += 1
        x, y = u, v
    step[x][y] -= 1
    descents += (x == 2 * W)
    times.append(clock)
assert step == staircase(L, [0] * 6)


def share(site_x):
    """Share of forward hops among forward and backward hops, and count."""
    count = tally[site_x, 1] + tally[site_x, -1]
    return tally[site_x, 1] / count, count


share_toward, n_toward = share(2 * W - 2)
share_over, n_over = share(2 * W - 1)
kmc_down = descents / walks
kmc_error = math.sqrt(down_toward * (1 - down_toward) / walks)
q_toward = 1 / (1 + w)
# five standard errors: sampling noise only
assert abs(share_toward - q_toward) < 5 * math.sqrt(q_toward * (1 - q_toward) / n_toward)
assert abs(share_over - 0.5) < 5 * math.sqrt(0.25 / n_over)
assert abs(kmc_down - down_toward) < 5 * kmc_error
assert abs(np.mean(times) - time_units) < 5 * np.std(times) / math.sqrt(walks)

# ---- size of neglected effects
_, down_kinked, _ = solve_capture(kinked, RULE, KT)
_, down_kink_only, _ = solve_capture(kinked, RULE, KT, bonds=2)
bulk = 2 * E_N + 4 * E_B                       # bond energy per bulk atom
extra_atoms = int(np.sum(kinked) - np.sum(step))
kink_energy = (bond_energy(kinked) - bond_energy(step) + bulk * extra_atoms) / 4
assert abs(kink_energy - E_N / 2) < 1e-9       # two steps with two kinks each
q = math.exp(-kink_energy / KT)
kink_share = 1 - 1 / sum(q ** abs(depth) for depth in range(-200, 201))
assert abs(kink_share - 2 * q / (1 + q)) < 1e-12
coverage = FLUX * residence
equilibrium_coverage = math.exp(-2 * E_N / KT)
encounters = 2 * 4 * time_units * coverage
desorbed = ATTEMPT * math.exp(-E_DESORB / KT) * residence
_, down_high, _ = solve_capture(step, hinder_toward(E_B + 0.02), KT)
_, down_small, _ = solve_capture(step, hinder_toward(E_B - 0.02), KT)

print(f"Inputs: E_S {E_S:.2f} eV, E_N {E_N:.2f} eV, E_B {E_B:.2f} eV")
print(f"Inputs: T {TEMPERATURE:.0f} K, attempt frequency {ATTEMPT:.1e} 1/s")
print(f"Inputs: spacing {SPACING:.2f} nm, L {L} sites, flux {FLUX:.2f} ML/s")
print(f"kT: {KT:.5f} eV;  w = exp(E_B/kT): {w:.3f}")
print(f"Flat hop rate per direction: {hop_rate:.3e} 1/s")
print(f"m on terrace, upper edge, lower base: {m_inner}, {m_edge}, {m_base}")
print(f"Barrier terrace to terrace: {b_flat:.2f} eV")
print(f"Barrier terrace to upper edge: {b_toward:.2f} eV")
print(f"Barrier upper edge back to terrace: {b_back:.2f} eV")
print(f"Barrier along the upper edge: {b_along:.2f} eV")
print(f"Barrier upper edge over the step: {b_over:.2f} eV")
print(f"Barrier lower base up to edge: {b_up:.2f} eV")
print(f"Same ascent, atom not lifted (wrong): {b_up_unlifted:.2f} eV")
print(f"Worst balance error if not lifted, random surfaces: {worst_unlifted:.2f} eV")
print(f"Site energy of upper edge above terrace: {e_edge:.2f} eV")
print(f"Site energy of lower base above terrace: {e_base:.2f} eV")
print(f"Saddle toward edge, above terrace level: {saddle_toward:.2f} eV")
print(f"Saddle over edge, above terrace level: {saddle_over:.2f} eV")
print(f"Barrier over edge onto one-wide finger: {b_over_finger:.2f} eV")
print(f"Barrier terrace to outer corner site: {b_corner:.2f} eV")
print(f"Ehrlich-Schwoebel length, toward rule: {length_toward:.3f} nm")
print(f"Ehrlich-Schwoebel length, over rule: {length_over:.3f} nm")
for temp in (770.0, 970.0):
    p_temp = solve_capture(step, RULE, KB * temp)[0]
    value = SPACING * (1 / p_temp[W + 1, 0] - (L + 1))
    print(f"Ehrlich-Schwoebel length, toward rule, {temp:.0f} K: {value:.3f} nm")
print(f"Equivalent barrier of an over rule: {equivalent:.4f} eV")
print(f"Descent fraction, toward rule: {down_toward:.4f}")
print(f"Descent fraction, over rule: {down_over:.4f}")
print(f"Descent fraction, E_B = 0: {down_none:.4f}")
print(f"Descent from edge site, toward rule: {p_toward[edge]:.4f}")
print(f"Descent from edge site, over rule: {p_over[edge]:.4f}")
print(f"Mean residence time: {residence * 1e3:.3f} ms")
print(f"Monte Carlo walks: {walks}")
print(f"Monte Carlo descent fraction: {kmc_down:.4f} +- {kmc_error:.4f}")
print(f"Monte Carlo residence time: {np.mean(times) / hop_rate * 1e3:.3f} ms")
print(f"Share toward/(toward+away): {share_toward:.4f}, theory {q_toward:.4f}")
print(f"Share over/(over+back): {share_over:.4f}, hops counted {n_over}")
print(f"Kink energy: {kink_energy:.3f} eV")
print(f"Thermal kink probability per step site: {kink_share:.3f}")
print(f"Descent fraction, kink every 3 sites: {down_kinked:.4f}")
print(f"Same, capture only at kinks: {down_kink_only:.4f}")
print(f"Adatom coverage due to flux: {coverage:.2e} ML")
print(f"Equilibrium adatom coverage: {equilibrium_coverage:.2e} ML")
print(f"Rough landings on occupied sites per deposited adatom (flux part): {encounters:.3f}")
print(f"Desorption probability at rough {E_DESORB:.1f} eV: {desorbed:.1e}")
print(f"Descent fraction at E_B + 0.02 eV: {down_high:.4f}")
print(f"Descent fraction at E_B - 0.02 eV: {down_small:.4f}")
print("no test failed")
```

Running it gives:

```
Inputs: E_S 1.50 eV, E_N 0.25 eV, E_B 0.15 eV
Inputs: T 870 K, attempt frequency 1.0e+13 1/s
Inputs: spacing 0.40 nm, L 15 sites, flux 0.10 ML/s
kT: 0.07497 eV;  w = exp(E_B/kT): 7.395
Flat hop rate per direction: 2.045e+04 1/s
m on terrace, upper edge, lower base: 4, 3, 4
Barrier terrace to terrace: 1.50 eV
Barrier terrace to upper edge: 1.65 eV
Barrier upper edge back to terrace: 1.50 eV
Barrier along the upper edge: 1.50 eV
Barrier upper edge over the step: 1.50 eV
Barrier lower base up to edge: 1.90 eV
Same ascent, atom not lifted (wrong): 1.75 eV
Worst balance error if not lifted, random surfaces: 0.15 eV
Site energy of upper edge above terrace: 0.15 eV
Site energy of lower base above terrace: -0.25 eV
Saddle toward edge, above terrace level: 1.65 eV
Saddle over edge, above terrace level: 1.65 eV
Barrier over edge onto one-wide finger: 1.65 eV
Barrier terrace to outer corner site: 1.80 eV
Ehrlich-Schwoebel length, toward rule: 5.116 nm
Ehrlich-Schwoebel length, over rule: 2.558 nm
Ehrlich-Schwoebel length, toward rule, 770 K: 6.871 nm
Ehrlich-Schwoebel length, toward rule, 970 K: 4.013 nm
Equivalent barrier of an over rule: 0.1967 eV
Descent fraction, toward rule: 0.2927
Descent fraction, over rule: 0.3572
Descent fraction, E_B = 0: 0.5000
Descent from edge site, toward rule: 0.7431
Descent from edge site, over rule: 0.6698
Mean residence time: 2.163 ms
Monte Carlo walks: 1200
Monte Carlo descent fraction: 0.2875 +- 0.0131
Monte Carlo residence time: 2.334 ms
Share toward/(toward+away): 0.1142, theory 0.1191
Share over/(over+back): 0.4812, hops counted 717
Kink energy: 0.125 eV
Thermal kink probability per step site: 0.318
Descent fraction, kink every 3 sites: 0.2645
Same, capture only at kinks: 0.3119
Adatom coverage due to flux: 2.16e-04 ML
Equilibrium adatom coverage: 1.27e-03 ML
Rough landings on occupied sites per deposited adatom (flux part): 0.077
Desorption probability at rough 2.5 eV: 7.1e-05
Descent fraction at E_B + 0.02 eV: 0.2575
Descent fraction at E_B - 0.02 eV: 0.3281
no test failed
```
